# Positronium overlap with a pore wall and the mean chord: a numerical check

```python
"""
Result under test: a classical particle uniformly filling a smooth pore
(volume V, wall area S) is found within depth D of the wall with probability
    P = 4 D / L * (1 - D <H> + D^2 <K> / 3),   L = 4 V / S = mean chord,
H, K = mean and Gaussian curvature of the wall, <> = average over the wall.
Thermal quantum depletion at a hard wall replaces D, to leading order, by
    D_eff = D - (lam/4) erf(2 sqrt(pi) D / lam),
lam = thermal wavelength of positronium (mass = two electron masses).
Lengths are in nm, temperatures in K, rates in 1/ns.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, spherical_jn
from scipy.stats import qmc

# ---------- inputs (rough round values) ----------
chord = 20.0
depth = 0.18
temperature = 300.0
rate_layer = 2.0
rate_vacuum = 0.007


# ---------- geometry of a spheroid ----------
def spheroid_geometry(a, c):
    """Volume, area, integral of H; a = equatorial, c = polar semi-axis."""
    def w(t):
        return np.sqrt((a * np.cos(t))**2 + (c * np.sin(t))**2)

    def area_element(t):
        return 2 * np.pi * a * np.sin(t) * w(t)

    def mean_curvature(t):
        return 0.5 * (a * c / w(t)**3 + c / (a * w(t)))

    area = quad(area_element, 0, np.pi)[0]
    total_h = quad(lambda t: area_element(t) * mean_curvature(t), 0, np.pi)[0]
    return 4 * np.pi * a * a * c / 3, area, total_h


def spheroid_core_volume(a, c, d):
    """Volume deeper than d, as an intersection of shifted half-spaces."""
    nodes, weights = np.polynomial.legendre.leggauss(60)
    cosines, weights = 0.5 * (nodes + 1), 0.5 * weights
    beta = np.linspace(0, np.pi / 2, 20001)
    support = np.sqrt((a * np.sin(beta))**2 + (c * np.cos(beta))**2)
    total = 0.0
    for mu, wt in zip(cosines, weights):
        projection = np.cos(np.arccos(mu) - beta)
        good = projection > 1e-9
        radius = np.min((support[good] - d) / projection[good])
        total += wt * radius**3 / 3
    return 4 * np.pi * total


v0, s0, _ = spheroid_geometry(3.0, 5.0)
scale = chord / (4 * v0 / s0)
sph_a, sph_c = 3.0 * scale, 5.0 * scale
sph_v, sph_s, sph_h = spheroid_geometry(sph_a, sph_c)
for d in (depth, 2.0):
    brute = sph_v - spheroid_core_volume(sph_a, sph_c, d)
    formula = sph_s * d - sph_h * d**2 + 4 * np.pi * d**3 / 3
    assert abs(brute / formula - 1) < 1e-5
p_spheroid = 1 - spheroid_core_volume(sph_a, sph_c, depth) / sph_v


# ---------- mean chord by ray tracing ----------
def inward_directions(normal, tangent1, tangent2, q_theta, q_phi):
    """Cosine-law directions about the inward normal."""
    sine, cosine = np.sqrt(q_theta), np.sqrt(1 - q_theta)
    phi = 2 * np.pi * q_phi
    return (cosine[:, None] * normal
            + (sine * np.cos(phi))[:, None] * tangent1
            + (sine * np.sin(phi))[:, None] * tangent2)


samples = qmc.Sobol(3, scramble=True, seed=7).random_base2(15)
ones, zeros = np.ones(len(samples)), np.zeros(len(samples))
y_axis = np.column_stack([zeros, ones, zeros])

# torus: ring radius and tube radius; the ray leaves at its first wall hit
ring, tube = 25.0, 10.0
angle = 2 * np.pi * samples[:, 0]
ca, sa = np.cos(angle), np.sin(angle)
point = np.column_stack([ring + tube * ca, zeros, tube * sa])
ray = inward_directions(np.column_stack([-ca, zeros, -sa]), y_axis,
                        np.column_stack([-sa, zeros, ca]),
                        samples[:, 1], samples[:, 2])
b = np.sum(point * ray, axis=1)
q = np.sum(point**2, axis=1) + ring**2 - tube**2
ray_xy = ray[:, 0]**2 + ray[:, 1]**2
mixed_xy = point[:, 0] * ray[:, 0] + point[:, 1] * ray[:, 1]
companion = np.zeros((len(samples), 3, 3))
companion[:, 0, 0] = -4 * b
companion[:, 0, 1] = -(4 * b**2 + 2 * q - 4 * ring**2 * ray_xy)
companion[:, 0, 2] = -(4 * b * q - 8 * ring**2 * mixed_xy)
companion[:, 1, 0] = 1
companion[:, 2, 1] = 1
roots = np.linalg.eigvals(companion)
valid = (np.abs(roots.imag) < 1e-6) & (roots.real > 0)
first_hit = np.min(np.where(valid, roots.real, np.inf), axis=1)
usable = np.isfinite(first_hit)
assert usable.mean() > 0.999
area_weight = ring + tube * ca
torus_traced = np.average(first_hit[usable], weights=area_weight[usable])
torus_formula = 4 * (2 * np.pi**2 * ring * tube**2) / (4 * np.pi**2 * ring * tube)
assert abs(torus_traced / torus_formula - 1) < 0.005  # sampling error

# spheroid
t = np.pi * samples[:, 0]
w = np.sqrt((sph_a * np.cos(t))**2 + (sph_c * np.sin(t))**2)
nx, nz = sph_c * np.sin(t) / w, sph_a * np.cos(t) / w
point = np.column_stack([sph_a * np.sin(t), zeros, sph_c * np.cos(t)])
ray = inward_directions(np.column_stack([-nx, zeros, -nz]), y_axis,
                        np.column_stack([-nz, zeros, nx]),
                        samples[:, 1], samples[:, 2])
metric = np.array([sph_a**-2, sph_a**-2, sph_c**-2])
lengths = -2 * np.sum(point * ray * metric, axis=1) / np.sum(ray**2 * metric, axis=1)
spheroid_traced = np.average(lengths, weights=np.sin(t) * w)
assert abs(spheroid_traced / (4 * sph_v / sph_s) - 1) < 0.005  # sampling error

# ---------- path inside the layer per chord, sphere ----------
sphere_r = 0.75 * chord


def layer_path(d):
    def integrand(c):
        inner = (sphere_r - d)**2 - sphere_r**2 * (1 - c * c)
        return 2 * c * (2 * sphere_r * c - 2 * np.sqrt(max(0.0, inner)))
    touch = np.sqrt(1 - ((sphere_r - d) / sphere_r)**2)
    return quad(integrand, 0, touch)[0] + quad(integrand, touch, 1)[0]


p_sphere = 1 - (1 - depth / sphere_r)**3
path = layer_path(depth)
assert abs(path / chord / p_sphere - 1) < 1e-6
thin = 0.001
path_thin = layer_path(thin) / thin
assert abs(path_thin - 4) < 0.001

# ---------- same mean chord, different shapes ----------
p_classical = 4 * depth / chord
slit_width, cylinder_r, cube_side = chord / 2, chord / 2, 1.5 * chord
p_slit = 1 - (slit_width - 2 * depth) / slit_width
p_cylinder = 1 - (cylinder_r - depth)**2 / cylinder_r**2
p_cube = 1 - (cube_side - 2 * depth)**3 / cube_side**3
shapes = [("slit", p_slit), ("cylinder", p_cylinder), ("sphere", p_sphere),
          ("cube", p_cube), ("spheroid", p_spheroid)]
for _, value in shapes:
    assert abs(value / p_classical - 1) < 2 * depth / cylinder_r


# ---------- quantum depletion at a hard wall ----------
def wavelength(temp):
    return const.h / np.sqrt(2 * np.pi * 2 * const.m_e * const.k * temp) * 1e9


def effective_depth(d, lam):
    return d - lam / 4 * erf(2 * np.sqrt(np.pi) * d / lam)


def box_sum(side, d, lam):
    """Thermal layer probability of a 1D box and its ground-state share."""
    n = np.arange(1, 4000)
    boltz = np.exp(-np.pi * (n * lam / side)**2 / 4)
    overlap = 2 * d / side - np.sin(2 * np.pi * n * d / side) / (n * np.pi)
    return np.sum(boltz * overlap) / np.sum(boltz), boltz[0] / np.sum(boltz)


def cube_overlap(side, d, lam):
    return 1 - (1 - box_sum(side, d, lam)[0])**3


def sphere_overlap(radius, d, lam, max_exponent):
    """Thermal layer probability from the spherical Bessel states."""
    x_max = radius * np.sqrt(4 * np.pi * max_exponent) / lam
    nodes, weights = np.polynomial.legendre.leggauss(12)
    r = radius - d / 2 + d / 2 * nodes
    norm_sum = layer_sum = 0.0
    for l in range(int(x_max)):
        x = np.arange(max(l, 0.5), x_max, 0.2)
        f = spherical_jn(l, x)
        i = np.nonzero(f[:-1] * f[1:] < 0)[0]
        if len(i) == 0:
            continue
        z = x[i] - f[i] * (x[i + 1] - x[i]) / (f[i + 1] - f[i])
        for _ in range(5):
            z = z - spherical_jn(l, z) / spherical_jn(l, z, derivative=True)
        wave = spherical_jn(l, z[:, None] * r / radius)
        inside = (wave**2 * r**2) @ weights * d / 2
        inside /= radius**3 / 2 * spherical_jn(l + 1, z)**2
        boltz = (2 * l + 1) * np.exp(-(z * lam / radius)**2 / (4 * np.pi))
        norm_sum += boltz.sum()
        layer_sum += np.sum(boltz * inside)
    return layer_sum / norm_sum


lam = wavelength(temperature)
d_eff = effective_depth(depth, lam)
p_leading = 4 * d_eff / chord
flat_formula = 2 * d_eff / (cube_side - lam / 2)
assert abs(box_sum(cube_side, depth, lam)[0] / flat_formula - 1) < 1e-6
small_limit = 4 * np.pi * depth**3 / (3 * lam**2)
assert abs(small_limit / d_eff - 1) < 0.05

q_cube = cube_overlap(cube_side, depth, lam)
q_cube2 = cube_overlap(2 * cube_side, depth, lam)
q_sphere = sphere_overlap(sphere_r, depth, lam, 22)
q_sphere_low = sphere_overlap(sphere_r, depth, lam, 16)
q_sphere2 = sphere_overlap(2 * sphere_r, depth, lam, 18)
cutoff_shift = abs(q_sphere / q_sphere_low - 1)
assert cutoff_shift < 1e-4
deviations = []
for one, two in ((q_cube, q_cube2), (q_sphere, q_sphere2)):
    dev1, dev2 = one / p_leading - 1, two / (p_leading / 2) - 1
    assert abs(dev1) < 0.08 and 0.4 < dev2 / dev1 < 0.6
    deviations.append((dev1, dev2))

# temperature at which the layer is 90 percent as full as a classical one
lam90 = brentq(lambda s: effective_depth(depth, s) / depth - 0.9, 0.01, 1.0)
temp90 = temperature * (lam / lam90)**2
kt90 = const.k * temp90 / const.e
binding = const.value("Rydberg constant times hc in eV") / 2
assert kt90 > binding


def lifetime(p):
    return 1 / (rate_layer * p + rate_vacuum * (1 - p))


small_side = 3.0
small_chord = 2 * small_side / 3
q_small = cube_overlap(small_side, depth, lam)
ground_small = box_sum(small_side, depth, lam)[1]**3

# ---------- report ----------
print(f"mean chord L = {chord:.1f} nm, layer D = {depth:.2f} nm, T = {temperature:.0f} K")
print(f"rates: layer {rate_layer:.1f} /ns, vacuum {rate_vacuum:.3f} /ns")
print(f"torus ring {ring:.0f} nm, tube {tube:.0f} nm: traced chord {torus_traced:.3f} nm")
print(f"torus 4V/S = {torus_formula:.3f} nm")
print(f"spheroid semi-axes = {sph_a:.3f}, {sph_c:.3f} nm")
print(f"spheroid traced chord = {spheroid_traced:.3f} nm, 4V/S = {4*sph_v/sph_s:.3f} nm")
print(f"classical 4D/L = {p_classical:.5f}")
print(f"slit width {slit_width:.0f} nm, cylinder radius {cylinder_r:.0f} nm")
print(f"sphere radius {sphere_r:.0f} nm, cube side {cube_side:.0f} nm")
for name, value in shapes:
    print(f"classical P, {name} = {value:.5f}, change from 4D/L = "
          f"{100*(value/p_classical-1):.2f} %")
print(f"sphere: layer path per chord = {path:.4f} nm, 4D = {4*depth:.4f} nm")
print(f"sphere, D = {thin:.3f} nm: layer path / D = {path_thin:.4f}")
print(f"thermal wavelength of Ps = {lam:.3f} nm, lambda/L = {lam/chord:.3f}")
print(f"D_eff = {d_eff:.6f} nm, D_eff/D = {d_eff/depth:.5f}")
print(f"small-D form of D_eff = {small_limit:.6f} nm")
print(f"quantum leading 4 D_eff/L = {p_leading:.4e}")
print(f"quantum state sum, cube = {q_cube:.4e}, sphere = {q_sphere:.4e}")
print(f"classical 4D/L over sphere state sum = {p_classical/q_sphere:.1f}")
print(f"relative shift, sphere cutoff 16 to 22 kT = {cutoff_shift:.1e}")
for name, (dev1, dev2) in zip(("cube", "sphere"), deviations):
    print(f"{name}: excess over 4 D_eff/L = {100*dev1:.2f} %, "
          f"at double size {100*dev2:.2f} %")
print(f"D_eff = 0.9 D needs lambda = {lam90:.4f} nm, T = {temp90:.2e} K")
print(f"kT there = {kt90:.1f} eV, Ps binding energy = {binding:.2f} eV")
print(f"lifetime with classical overlap = {lifetime(p_classical):.1f} ns")
print(f"lifetime with sphere state sum = {lifetime(q_sphere):.1f} ns")
print(f"lifetime without wall = {1/rate_vacuum:.1f} ns")
print(f"small cube side = {small_side:.1f} nm, mean chord = {small_chord:.1f} nm")
print(f"small cube: classical 4D/L = {4*depth/small_chord:.4f}")
print(f"small cube: 4 D_eff/L = {4*d_eff/small_chord:.5f}, state sum = {q_small:.5f}")
print(f"small cube: ground-state population = {ground_small:.3f}")
print(f"small cube: lifetime from state sum = {lifetime(q_small):.1f} ns")
print("verified")
```

It prints:

```
mean chord L = 20.0 nm, layer D = 0.18 nm, T = 300 K
rates: layer 2.0 /ns, vacuum 0.007 /ns
torus ring 25 nm, tube 10 nm: traced chord 20.001 nm
torus 4V/S = 20.000 nm
spheroid semi-axes = 13.193, 21.989 nm
spheroid traced chord = 20.000 nm, 4V/S = 20.000 nm
classical 4D/L = 0.03600
slit width 10 nm, cylinder radius 10 nm
sphere radius 15 nm, cube side 30 nm
classical P, slit = 0.03600, change from 4D/L = -0.00 %
classical P, cylinder = 0.03568, change from 4D/L = -0.90 %
classical P, sphere = 0.03557, change from 4D/L = -1.20 %
classical P, cube = 0.03557, change from 4D/L = -1.20 %
classical P, spheroid = 0.03558, change from 4D/L = -1.15 %
sphere: layer path per chord = 0.7114 nm, 4D = 0.7200 nm
sphere, D = 0.001 nm: layer path / D = 3.9997
thermal wavelength of Ps = 3.043 nm, lambda/L = 0.152
D_eff = 0.002604 nm, D_eff/D = 0.01447
small-D form of D_eff = 0.002638 nm
quantum leading 4 D_eff/L = 5.2074e-04
quantum state sum, cube = 5.4846e-04, sphere = 5.4831e-04
classical 4D/L over sphere state sum = 65.7
relative shift, sphere cutoff 16 to 22 kT = 5.3e-06
cube: excess over 4 D_eff/L = 5.32 %, at double size 2.59 %
sphere: excess over 4 D_eff/L = 5.29 %, at double size 2.56 %
D_eff = 0.9 D needs lambda = 0.0720 nm, T = 5.36e+05 K
kT there = 46.2 eV, Ps binding energy = 6.80 eV
lifetime with classical overlap = 12.7 ns
lifetime with sphere state sum = 123.6 ns
lifetime without wall = 142.9 ns
small cube side = 3.0 nm, mean chord = 2.0 nm
small cube: classical 4D/L = 0.3600
small cube: 4 D_eff/L = 0.00521, state sum = 0.01053
small cube: ground-state population = 0.772
small cube: lifetime from state sum = 35.7 ns
verified
```
